# Surface Temperature of a Heated Multilayer from Thermal Transfer Matrices

In a frequency-domain thermoreflectance measurement, a modulated pump beam heats the surface of a layered sample, and a probe beam reads the surface temperature through the change in reflectance. This problem derives the temperature that the probe reads.

The sample has $N$ homogeneous layers on a semi-infinite substrate. Each layer has thickness $d$, conductivity $\kappa_z$ across the layers and $\kappa_r$ along them, and heat capacity per volume $c$. Below layer $j$ is an interface of uniform conductance $G_j$. Conduction obeys Fourier's law with constant properties, the pump is absorbed at the top surface, and no heat is lost to the surroundings. The beams are coaxial, so that everything depends on the radius $r$ and the depth $z$, which points downward. Because the problem is linear, the modulated part of the temperature can be treated apart from the steady part. It is written $\mathrm{Re}[T(r,z)e^{i\omega t}]$ with $\omega>0$, so a negative phase of $T$ is a lag behind the heating.

## (a) From the heat equation to two first-order equations

**Question.** Use the transform
$$\theta(k,z)=2\pi\int_0^\infty rJ_0(kr)\,T(r,z)\,dr,\qquad T(r,z)=\frac1{2\pi}\int_0^\infty kJ_0(kr)\,\theta(k,z)\,dk$$
to reduce the heat equation in one layer to equations in $z$ for $\theta$ and the transformed downward heat flux $f$.

**Solution.** With $\partial_t\to i\omega$, the heat equation is
$$i\omega c\,T=\kappa_r\frac1r\frac{\partial}{\partial r}\left(r\frac{\partial T}{\partial r}\right)+\kappa_z\frac{\partial^2T}{\partial z^2}.$$
The radial term is transformed by two integrations by parts. The boundary terms vanish at $r=0$ because of the factor $r$, and at infinity because $T$ decays fast enough there (faster than $r^{-1/2}$):
$$\int_0^\infty J_0\,(rT')'\,dr=-\int_0^\infty rT'J_0'\,dr=\int_0^\infty T\,(rJ_0')'\,dr=-k^2\int_0^\infty rJ_0T\,dr.$$
Primes here mean $d/dr$, and the last step is Bessel's equation for $J_0(kr)$. The radial operator therefore becomes $-k^2$, and
$$\frac{d^2\theta}{dz^2}=q^2\theta,\qquad q^2=\frac{\kappa_rk^2+i\omega c}{\kappa_z}.$$
Since $q^2$ has a non-negative real part and a positive imaginary part, one of its roots has a phase between $0$ and $45^\circ$. We take that root, so $\mathrm{Re}\,q>0$. Fourier's law gives $f=-\kappa_z\,d\theta/dz$, and hence
$$\frac{d\theta}{dz}=-\frac{f}{\kappa_z},\qquad \frac{df}{dz}=-\kappa_zq^2\theta=-(\kappa_rk^2+i\omega c)\,\theta .$$
The flux falls with depth because heat is carried sideways and stored.

## (b) Crossing a layer and an interface

**Question.** Find the matrices that take $(\theta,f)$ from the top of a layer to its bottom, and across an interface.

**Solution.** Measure $z$ from the top of the layer, where the values are $\theta_0$ and $f_0$. The general solution is $\theta=a\cosh qz+b\sinh qz$. At $z=0$ it gives $a=\theta_0$ and $f_0=-\kappa_zqb$, so $b=-f_0/Y$ with $Y=\kappa_zq$. At $z=d$,
$$\theta(d)=\cosh(qd)\,\theta_0-\frac{\sinh(qd)}{Y}f_0,$$
$$f(d)=-Y\left[\theta_0\sinh(qd)+b\cosh(qd)\right]=-Y\sinh(qd)\,\theta_0+\cosh(qd)\,f_0 .$$
An interface stores no heat, so $f$ is continuous. The flux through it is $G$ times the temperature drop, so $\theta_{\rm below}=\theta_{\rm above}-f/G$. The two matrices are
$$L=\begin{pmatrix}\cosh qd&-\sinh(qd)/Y\\-Y\sinh qd&\cosh qd\end{pmatrix},\qquad I=\begin{pmatrix}1&-1/G\\0&1\end{pmatrix}.$$
Both have determinant 1, the first because $\cosh^2-\sinh^2=1$.

## (c) The surface temperature

**Question.** Combine the matrices. Does their product fix the surface temperature $\theta_t$ for a given absorbed flux $f_t$? If not, supply what is missing and find $Z=\theta_t/f_t$.

**Solution.** The vector at the surface meets layer 1 first, so the matrix of layer 1 stands on the right:
$$\begin{pmatrix}\theta_s\\f_s\end{pmatrix}=M\begin{pmatrix}\theta_t\\f_t\end{pmatrix},\qquad M=I_NL_N\cdots I_1L_1,$$
where $s$ marks the top of the substrate. With $f_t$ given, these are two equations for the three unknowns $\theta_t,\theta_s,f_s$. The product alone does not fix the temperature.

The third equation comes from the substrate. There $\theta$ is a sum of $e^{-q_sz}$ and $e^{+q_sz}$, and the growing term must be absent. From $\theta=\theta_se^{-q_sz}$ follows
$$f_s=Y_s\theta_s,\qquad Y_s=\kappa_{z,s}q_s .$$
Inserting both rows of $M$ gives
$$M_{21}\theta_t+M_{22}f_t=Y_s\left(M_{11}\theta_t+M_{12}f_t\right),$$
and collecting $\theta_t$ on one side gives
$$\boxed{Z(k,\omega)=\frac{M_{22}-Y_sM_{12}}{Y_sM_{11}-M_{21}}}$$

The substrate can also be treated as one more layer, of large thickness $D$ and insulated below. The full product $M'=L_sM$ then has to give zero flux at the bottom, $M'_{21}\theta_t+M'_{22}f_t=0$. Writing out the lower row of $L_sM$ and dividing by $\cosh q_sD$,
$$Z=-\frac{M'_{22}}{M'_{21}}=\frac{M_{22}-Y_s\tanh(q_sD)\,M_{12}}{Y_s\tanh(q_sD)\,M_{11}-M_{21}} .$$
As $D\to\infty$, $\tanh(q_sD)\to1$ and the boxed result returns.

## (d) Can the formula fail, and which phases are possible?

**Question.** Show whether the denominator can vanish for $\omega>0$, and bound the phase of $Z$.

**Solution.** Consider $\theta^*f$. Inside any layer, the equations of part (a) give
$$\frac{d}{dz}(\theta^*f)=\frac{d\theta^*}{dz}f+\theta^*\frac{df}{dz}=-\kappa_z\left|\frac{d\theta}{dz}\right|^2-(\kappa_rk^2+i\omega c)|\theta|^2 .$$
Across an interface $\theta^*f$ changes by $(-f^*/G)f=-|f|^2/G$. Deep in the substrate it tends to zero. Adding all changes from the surface downward,
$$\theta_t^*f_t=\int_0^\infty\left[\kappa_z\left|\frac{d\theta}{dz}\right|^2+(\kappa_rk^2+i\omega c)|\theta|^2\right]dz+\sum_j\frac{|f_j|^2}{G_j}.$$

Suppose that the denominator vanished. Then $\theta_t=1$, $f_t=0$ would satisfy the substrate condition. The left side would be zero, while the imaginary part of the right side, $\omega\int c|\theta|^2dz$, would be positive. This is a contradiction, so the denominator cannot vanish. The same argument with $\theta_t=0$, $f_t=1$ shows that $Z\neq0$.

Now put $f_t=\theta_t/Z$, which turns the left side into $|\theta_t|^2/Z$. The imaginary part on the right is positive. So is the real part: the matrices are invertible, so $\theta_s$ and $f_s$ cannot both vanish, and since $f_s=Y_s\theta_s$ there is a decaying, non-constant temperature in the substrate. Hence $1/Z$ has positive real and imaginary parts, and
$$-90^\circ<\arg Z<0 .$$
Conduction and interface resistance supply the real part of $1/Z$, and heat storage supplies the imaginary part. The identity was tested by integrating through the stack of part (g) at one nonzero $k$.

## (e) Thick and thin top layers

**Question.** Let everything below layer 1 have the response $Z'$, so that $\theta=Z'f$ at the bottom of that layer. Express $Z$ through $Z'$, and examine a thermally thick and a thermally thin top layer.

**Solution.** With $Y$, $q$, $d$ those of layer 1, the condition at its bottom reads
$$\cosh(qd)\,\theta_t-\frac{\sinh(qd)}{Y}f_t=Z'\left[-Y\sinh(qd)\,\theta_t+\cosh(qd)\,f_t\right].$$
Collecting terms and dividing by $\cosh qd$,
$$Z=\frac{Z'+\tanh(qd)/Y}{1+Z'Y\tanh(qd)} .$$

For a thick layer, $\mathrm{Re}(q)d\gg1$, $\tanh(qd)\to1$ and the fraction becomes $(Z'+1/Y)/(1+Z'Y)=1/Y$. The surface no longer responds to anything below the layer. At $k=0$, $Y=\sqrt{i\omega c\kappa_z}$, and the lag is $45^\circ$.

For a thin layer, $|qd|\ll1$, we have $\tanh(qd)/Y\approx d/\kappa_z$ and $Y\tanh(qd)\approx\kappa_zq^2d$. If $d/\kappa_z$ is also small compared with $|Z'|$, then to first order in $d$, $1/Z\approx1/Z'+\kappa_zq^2d-d/(\kappa_zZ'^2)$. The last term comes from the resistance across the layer. It cancels the second term exactly when $Z'=1/Y$, as it must for a film on a substrate of the same material. Its size relative to the second term is $1/|YZ'|^2$, so it can be dropped only if $|YZ'|^2\gg1$, and then
$$\frac1Z\approx\frac1{Z'}+(\kappa_rk^2+i\omega c)\,d .$$
Under this condition a thin metal film acts as a heat store and a sideways conductor in parallel with the rest of the sample. The picture fails for a metal in good contact with a substrate whose $Y$ is comparable with its own or larger, such as silicon or diamond.

## (f) Gaussian pump and probe

**Question.** The pump has absorbed power amplitude $P$ and $1/e^2$ intensity radius $w_0$. The probe has radius $w_1$. Find the probe-averaged surface temperature $H(\omega)$, and evaluate it for a bare isotropic substrate as $\omega\to0$.

**Solution.** The absorbed flux is $p(r)=(2P/\pi w_0^2)e^{-2r^2/w_0^2}$, whose integral over the surface is $P$. Its transform follows from the series $J_0(kr)=\sum_n(-1)^n(kr/2)^{2n}/(n!)^2$ and $\int_0^\infty r^{2n+1}e^{-ar^2}dr=n!/(2a^{n+1})$:
$$2\pi\int_0^\infty rJ_0(kr)e^{-ar^2}dr=\frac{\pi}{a}\sum_n\frac1{n!}\left(-\frac{k^2}{4a}\right)^n=\frac{\pi}{a}e^{-k^2/4a}.$$
With $a=2/w_0^2$ the prefactors cancel and $f_t=Pe^{-k^2w_0^2/8}$. Since $\theta_t=Zf_t$, the surface profile is
$$T(r,0)=\frac P{2\pi}\int_0^\infty kJ_0(kr)\,Z(k,\omega)\,e^{-k^2w_0^2/8}\,dk .$$
The probe averages this with the normalized weight $g(r)=(2/\pi w_1^2)e^{-2r^2/w_1^2}$, so $H=2\pi\int_0^\infty r\,g\,T\,dr$. The Gaussians allow the order of integration to be exchanged. The $r$ integral is the transform of $g$, namely $e^{-k^2w_1^2/8}$, and
$$\boxed{H(\omega)=\frac P{2\pi}\int_0^\infty k\,Z(k,\omega)\,e^{-k^2(w_0^2+w_1^2)/8}\,dk}$$

The weight multiplying $Z$ is positive, so $H$ obeys the phase bound of part (d). If the reflectance change is a positive constant times the surface temperature, that constant and $P$ drop out of the phase.

For a bare isotropic substrate $M$ is the unit matrix and $Z=1/Y_s$. As $\omega\to0$, $q_s\to k$ and $Z\to1/(\kappa k)$. With $W^2=w_0^2+w_1^2$,
$$H\to\frac P{2\pi\kappa}\int_0^\infty e^{-k^2W^2/8}dk=\frac P{2\pi\kappa}\,\frac{\sqrt{2\pi}}{W}=\frac{P}{\sqrt{2\pi}\,\kappa W}.$$
This was tested against an average of the real-space field $P/(2\pi\kappa r)$ of a point source. For $P=1$ mW, $\kappa=50$ W/(m K), $w_0=5$ µm and $w_1=3$ µm it gives 1.37 K.

## (g) A worked stack

**Question.** Keep these beams and this substrate, with $c=2.0$ MJ/(m³ K). Add a transducer ($d=100$ nm, $\kappa_z=\kappa_r=100$ W/(m K), $c=2.5$ MJ/(m³ K)) on a film ($d=500$ nm, $\kappa_z=5$ and $\kappa_r=15$ W/(m K), $c=2.0$ MJ/(m³ K)). The upper and lower interfaces have $G=50$ and $200$ MW/(m² K). These are round model values. Evaluate $Z$ at 1 MHz and $k=0$, then $H$, and judge what its phase says about the upper interface.

**Solution.** At $k=0$, $q=(1+i)/\delta$ with $\delta=\sqrt{2\kappa_z/\omega c}$. This depth is 3.57 µm in the transducer, 0.892 µm in the film and 2.82 µm in the substrate. The transducer is therefore thermally thin, while the film is not. The substrate has $Y_s=\kappa_z(1+i)/\delta=17.72(1+i)$ MW/(m² K).

The matrix product has
$$M_{11}=0.950+0.541i,\qquad M_{22}=0.969+0.446i,$$
$$M_{12}=-125.2-19.4i\ \mathrm{m^2\,K/GW},\qquad M_{21}=1.35-7.79i\ \mathrm{MW/(m^2\,K)}.$$
Then $Y_sM_{12}=-1.87-2.56i$, and the numerator is $2.84+3.01i$. Likewise $Y_sM_{11}=7.25+26.43i$ MW/(m² K), and the denominator is $5.90+34.22i$ MW/(m² K). Their ratio is
$$Z=99.3-66.0i\ \mathrm{m^2\,K/GW},$$
a lag of $33.6^\circ$. A direct finite-volume solution of the equation in depth gives the same rounded value. Over four tested pairs of $k$ and frequency, the largest difference relative to that solution is $1.1\times10^{-4}$. Multiplying in the reversed order gives $108.8-59.7i$ m² K/GW, which belongs to a different stack.

The thin-layer result helps to read $Z$; it applies here because $|YZ'|\approx5$ for the transducer at 1 MHz. Inverting it gives $1/Z=6.98+4.64i$ MW/(m² K). The transducer contributes about $\omega cd=1.57$ MW/(m² K) to the imaginary part, so roughly a third of the storage term comes from the transducer.

With the Gaussian beams at 1 MHz, the surface amplitude is 2.35 K near the axis and 0.50 K at $r=5.05$ µm, a ratio of 0.21. The pump intensity falls to 0.13 between the same points. If $Z$ did not depend on $k$, the two profiles would have the same shape. The wider temperature profile thus comes from the term $\kappa_rk^2$, which is sideways conduction.

The probe average is $H=1.66-0.78i$ K. A finite-volume solution in $r$ and $z$, which uses neither the transform nor the layer and interface matrices, agrees to $8\times10^{-5}$ relative to its own value. The frequency scan gives:

| $\omega/2\pi$ (MHz) | $\lvert H\rvert$ (K) | phase | phase, upper $G$ doubled |
|---|---|---|---|
| 0.1 | 2.49 | −7.71° | −8.03° |
| 1 | 1.83 | −25.32° | −26.21° |
| 10 | 0.63 | −54.20° | −55.31° |

Doubling the conductance shifts the phase by 0.32°, 0.89° and 1.11°. A phase error of 0.3° at 0.1 MHz would thus be as large as the effect of a factor of two in $G$. Of these three frequencies, 10 MHz gives the largest shift.

The sign of the shift is not obvious. At $k=0$, write $Z'=R+iX$ with $R>0$ and $X<0$, and $\sigma=\omega cd$ for the transducer. The thin-layer formula gives
$$\arg Z\approx\arg Z'-\arctan\frac{\sigma R}{1-\sigma X}.$$
The upper interface adds $1/G$ to $R$. A larger $G$ lowers $R$, which increases the lag of $Z'$ but reduces the lag due to storage in the transducer. At the three scanned frequencies the net effect is an increase in lag. The balance depends on frequency as well as on the stack: at 20 MHz the same doubling reduces the lag of $H$, by about 0.5°. Between 10 and 20 MHz there is therefore a frequency at which the phase does not distinguish the two conductances.

These numbers inherit the assumptions stated at the start. If light is absorbed over a depth comparable with the transducer thickness, heat must enter inside the layer. If the heat carriers travel distances comparable with the layers, the beams or $\delta$ between collisions, Fourier's law itself is in doubt. A surrounding medium that takes up a flux $Y_a\theta_t$ is easily included: $f_t=p_k-Y_a\theta_t$, with $p_k$ the transformed absorbed flux, gives $\theta_t=Zp_k/(1+ZY_a)$. The input values and the main results are collected in the numerical output below.

## Calculated quantities

```
INPUTS
transducer: d=100 nm, kz=100, kr=100 W/(m K), c=2.5 MJ/(m^3 K)
film: d=500 nm, kz=5, kr=15 W/(m K), c=2.0 MJ/(m^3 K)
substrate: semi-infinite, kz=50, kr=50 W/(m K), c=2.0 MJ/(m^3 K)
G upper, lower: 50 200 MW/(m^2 K)
pump, probe radius: 5, 3 um
absorbed power amplitude: 1 mW
AT 1 MHz AND k = 0
1/Re q, transducer: 3.568 um
1/Re q, film: 0.892 um
1/Re q, substrate: 2.821 um
transducer M11: 1.0000 +0.0008i
transducer M12: -1.0000 -0.0003i m^2 K/GW
transducer M21: 0.0004 -1.5708i MW/(m^2 K)
transducer M22: 1.0000 +0.0008i
film M11: 0.9836 +0.3138i
film M12: -99.6711 -10.4671i m^2 K/GW
film M21: 0.6577 -6.2625i MW/(m^2 K)
film M22: 0.9836 +0.3138i
product M11: 0.9502 +0.5410i
product M12: -125.1594 -19.3816i m^2 K/GW
product M21: 1.3527 -7.7861i MW/(m^2 K)
product M22: 0.9694 +0.4461i
Ys: 17.7245 +17.7245i MW/(m^2 K)
numerator M22-Ys*M12: 2.8443 +3.0080i
denominator Ys*M11-M21: 5.9006 +34.2164i MW/(m^2 K)
Z from matrices: 99.2936 -66.0025i m^2 K/GW
Z from finite volumes: 99.2983 -66.0125i m^2 K/GW
Z with reversed order: 108.7767 -59.7187i m^2 K/GW
largest relative error of Z, four cases: 1.1e-04
GAUSSIAN BEAMS AT 1 MHz
surface at r=0.05 um: matrices 2.3460 K, finite volumes 2.3459 K
surface at r=5.05 um: matrices 0.4991 K, finite volumes 0.4991 K
H from matrices: 1.6565 -0.7837i K
H from finite volumes: 1.6564 -0.7838i K
relative difference of H: 7.8e-05
FREQUENCY SCAN
0.1 MHz: |H|=2.4862 K, phase=-7.71 deg, phase with upper G doubled=-8.03 deg
1.0 MHz: |H|=1.8326 K, phase=-25.32 deg, phase with upper G doubled=-26.21 deg
10.0 MHz: |H|=0.6257 K, phase=-54.20 deg, phase with upper G doubled=-55.31 deg
static H, bare substrate: 1.3684 K
```
